**Depletion width, donor spacing and barrier fluctuations in heavily doped silicon**

For a barrier $\phi=0.6$ eV and donor density $N=10^{20}$ cm$^{-3}$, the program finds a depletion width $W=2.79$ nm and a donor spacing $d=N^{-1/3}=2.15$ nm. It asserts that both lie between 2 and 3 nm, and compares the nearest-neighbour formula with random points. Direct integration of the donors' Coulomb potentials is compared with the smooth parabolic barrier and with the variance formulas for an unscreened and a perfectly screened inner edge. Counting only donors inside the depletion layer, the fluctuation at mid-depth is 0.140 eV for the unscreened edge and 0.115 eV for the perfectly screened one, against a mean barrier of 0.150 eV. Without screening, donors beyond $W$ would add to the first value. Sampling of random donors asserts that the mean straight-line WKB transmission exceeds the smooth value; the output ratio is 1.96 with a standard error of 0.07. It also asserts that, from $10^{19}$ to $10^{20}$ cm$^{-3}$, the relative spread of the tunnelling exponent $S$ grows while its absolute spread shrinks. A nonlinear Poisson solution with degenerate electrons is compared with the effective-width formula, which gives 2.84 nm at 300 K.

## Numerical check

```python
# Result under test: for a 0.6 eV barrier on silicon with 1e20 donors/cm^3,
# the depletion width W = sqrt(2 eps phi/(e^2 N)) and the donor spacing
# d = N^(-1/3) are both 2 to 3 nm, and the potential fluctuations of discrete
# donors are comparable with the mean barrier in the middle of the layer.
# Symbols: phi = barrier above the Fermi level (eV), N = donor density (nm^-3),
# C = e^2/(4 pi eps) (eV nm), U = band edge above the Fermi level (eV),
# x = distance from the metal, S = WKB exponent, transmission = exp(-S).
# Silicon permittivity and masses are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import expit, gamma

rng = np.random.default_rng(12345)
phi = 0.6
N = 1e20 * 1e-21
eps_r = 11.7
m_light, m_heavy, valleys = 0.19, 0.92, 6
C = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9
eps_e2 = 1 / (4 * np.pi * C)            # eps/e^2 in 1/(eV nm)
K = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
kB = const.k / const.e


def width(density, bending=phi):
    return np.sqrt(2 * eps_e2 * bending / density)


W = width(N)
d = N ** (-1 / 3)
assert 2 < W < 3 and 2 < d < 3

# Nearest-neighbour distance: random points in a periodic unit cube.
count = 20000
points = rng.random((count, 3))
near = cKDTree(points, boxsize=1.0).query(points, k=2)[0][:, 1].mean()
nn_factor = gamma(4 / 3) * (4 * np.pi / 3) ** (-1 / 3)
assert abs(near * count ** (1 / 3) / nn_factor - 1) < 0.015

# Density at which width and spacing coincide.
N_equal = (2 * eps_e2 * phi) ** 3
N_root = brentq(lambda n: width(n) - n ** (-1 / 3), 1e-3, 10)
assert abs(N_root / N_equal - 1) < 1e-8


def green(rho, x, xp, images):
    """Coulomb kernel in units 1/W, lengths in W.
    images = 0: one grounded plane at x=0; otherwise planes at 0 and 1.
    The last term sums the distant image pairs asymptotically."""
    shift = 2.0 * np.arange(-images, images + 1)
    r2 = np.asarray(rho)[..., None] ** 2
    minus = np.asarray(x - xp)[..., None] + shift
    plus = np.asarray(x + xp)[..., None] + shift
    g = (1 / np.sqrt(r2 + minus**2) - 1 / np.sqrt(r2 + plus**2)).sum(-1)
    if images:
        g = g - x * xp / (2 * (images + 0.5) ** 2)
    return g


nodes, weights = np.polynomial.legendre.leggauss(400)


def slab_moment(power, x, images, rho_max):
    """Integral of green**power over the donor layer, by quadrature."""
    low, high = -18.0, np.log(rho_max)
    rho = np.exp(low + (nodes + 1) * (high - low) / 2)
    wt = weights * (high - low) / 2 * 2 * np.pi * rho**2

    def lateral(xp):
        return np.sum(wt * green(rho, x, xp, images) ** power)

    total = quad(lateral, 0, x, epsabs=1e-5, epsrel=1e-5)[0]
    if x < 1:
        total += quad(lateral, x, 1, epsabs=1e-5, epsrel=1e-5)[0]
    return total


# Mean potential of discrete donors against the uniform-charge parabola.
for u in (0.3, 0.5, 1.0):
    drop = C * N * W**2 * slab_moment(1, u, 0, np.exp(8))
    assert abs(phi - drop - phi * (1 - u) ** 2) < 2e-3 * phi


def open_edge_moment(u):
    w = 1 / u
    F = (w - 1) * np.log(w - 1) + (w + 1) * np.log(w + 1) - 2 * w * np.log(w)
    return 2 * np.pi * u * (2 - F)


for u in (0.3, 0.5):
    direct = slab_moment(2, u, 0, np.exp(8))
    assert abs(direct / open_edge_moment(u) - 1) < 2e-3
assert abs(slab_moment(2, 0.5, 40, 5.0) / np.pi - 1) < 2e-3


def sigma_mid(density):
    return C * np.sqrt(np.pi * density * width(density))


sigma_open = C * np.sqrt(N * W * open_edge_moment(0.5))
sigma_screened = sigma_mid(N)
assert sigma_screened > 0.5 * phi / 4


# Tunnelling exponent of the smooth barrier, integral against phi/E00.
def E00(density, mass):
    eps = eps_r * const.epsilon_0
    return const.hbar / 2 * np.sqrt(density * 1e27 / (mass * const.m_e * eps))


S_light = phi / E00(N, m_light)
S_heavy = phi / E00(N, m_heavy)
for mass, S in ((m_light, S_light), (m_heavy, S_heavy)):
    S_num = quad(lambda x: 2 * np.sqrt(mass * phi * (1 - x / W)**2 / K), 0, W)[0]
    assert abs(S_num / S - 1) < 1e-6


def sample_lines(density, samples):
    """Random donors between a metal and a perfectly screening inner edge."""
    width_n = width(density)
    radius, grid = 3.0, (np.arange(40) + 0.5) / 40
    mean_number = density * width_n**3 * np.pi * radius**2
    exponents, middle = np.empty(samples), np.empty(samples)
    for i in range(samples):
        number = rng.poisson(mean_number)
        rho = radius * np.sqrt(rng.random(number))[:, None]
        xp = rng.random(number)[:, None]
        g = green(rho, grid[None, :], xp, 8).sum(0)
        U = phi * (1 - grid) - C / width_n * g
        kappa = np.sqrt(m_light * np.maximum(U, 0) / K)
        exponents[i] = 2 * width_n * kappa.mean()
        middle[i] = (U[19] + U[20]) / 2
    return exponents, middle


S_lines, U_middle = sample_lines(N, 3000)
S_lines_low, _ = sample_lines(N / 10, 800)
error_mid = U_middle.std(ddof=1) / np.sqrt(len(U_middle))
assert abs(U_middle.mean() - phi / 4) < 5 * error_mid + 1e-3
T_ratio = np.exp(S_light - S_lines)
T_error = T_ratio.std(ddof=1) / np.sqrt(len(T_ratio))
T10, T90 = np.percentile(T_ratio, [10, 90])
assert T_ratio.mean() > 1 + 3 * T_error
assert T90 / T10 > 2
spread, spread_low = S_lines.std(ddof=1), S_lines_low.std(ddof=1)
relative = spread / S_lines.mean()
relative_low = spread_low / S_lines_low.mean()
assert relative > relative_low and spread < spread_low

# Degenerate electrons in six valleys: density and pressure.
m_dos = (m_heavy * m_light**2) ** (1 / 3)
dos = valleys / (2 * np.pi**2) * (m_dos / K) ** 1.5
fd_nodes, fd_weights = np.polynomial.legendre.leggauss(120)


def electron_integral(mu, kT, power):
    top = np.sqrt(max(mu, 0) + 40 * kT)
    t = (fd_nodes + 1) * top / 2
    f = expit((mu - t**2) / kT)
    return dos * np.sum(fd_weights * top / 2 * 2 * t ** (2 + 2 * power) * f)


def degenerate(T):
    kT = kB * T
    zeta = brentq(lambda mu: electron_integral(mu, kT, 0) - N, -0.3, 0.6)
    pressure = 2 / 3 * electron_integral(zeta, kT, 1)
    return zeta, pressure, width(N, phi + zeta - pressure / N)


T = 300.0
kT = kB * T
zeta, pressure, W_eff = degenerate(T)
W_eff_hot = degenerate(400.0)[2]
h = 1e-4
dn_dmu = (electron_integral(zeta + h, kT, 0)
          - electron_integral(zeta - h, kT, 0)) / (2 * h)
screening = np.sqrt(eps_e2 / dn_dmu)


# Nonlinear Poisson equation, from the neutral bulk towards the metal.
def poisson(x, y):
    charge = N - electron_integral(zeta - y[0], kT, 0)
    kappa = np.sqrt(m_light * max(y[0] - zeta, 0) / K)
    return [y[1], charge / eps_e2, 2 * kappa]


def at_fermi(x, y):
    return y[0] - zeta


def at_metal(x, y):
    return y[0] - zeta - phi


at_metal.terminal = True
sol = solve_ivp(poisson, (0, 30), [1e-4, 1e-4 / screening, 0.0],
                events=(at_fermi, at_metal), rtol=1e-7, atol=1e-10,
                max_step=0.1)
assert len(sol.t_events[0]) == 1 and len(sol.t_events[1]) == 1
W_poisson = sol.y_events[1][0][1] * eps_e2 / N
forbidden = sol.t_events[1][0] - sol.t_events[0][0]
S_degenerate = sol.y_events[1][0][2]
assert abs(W_poisson / W_eff - 1) < 1e-3

# Image-force lowering on the parabolic barrier.
peak = minimize_scalar(lambda x: -(phi * (1 - x / W)**2 - C / (4 * x)),
                       bounds=(0.02, 1.0), method="bounded")
lowering = phi + peak.fun
field = 2 * phi / W

print(f"Barrier: {phi:.2f} eV")
print(f"Donor density: {N * 1e21:.1e} cm^-3")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Light, heavy mass (rough): {m_light:.2f}, {m_heavy:.2f} m_e")
print(f"Coulomb constant C: {C:.4f} eV nm")
print(f"Depletion width W: {W:.2f} nm = {W * 10:.1f} angstrom")
print(f"Donor spacing d: {d:.2f} nm = {d * 10:.1f} angstrom")
print(f"Mean nearest-neighbour distance: {nn_factor * d:.2f} nm")
print(f"W/d, donors per column: {W / d:.2f}")
print(f"Density where W = d: {N_equal * 1e21:.2e} cm^-3")
print(f"Surface field: {field * 10:.2f} MV/cm")
print(f"Mean barrier at W/2: {phi / 4:.3f} eV")
print(f"Fluctuation at W/2, layer donors only, no screening: {sigma_open:.3f} eV")
print(f"Fluctuation at W/2, screened edge: {sigma_screened:.3f} eV")
print("Doping comparison, screened edge, bulk Fermi level at band edge:")
for n in (N / 100, N / 10, N):
    print(f" N={n * 1e21:.0e} cm^-3: W={width(n):.2f} nm, "
          f"d={n ** (-1 / 3):.2f} nm")
    print(f"  W/d={width(n) * n ** (1 / 3):.2f}, "
          f"fluctuation/mean={sigma_mid(n) / (phi / 4):.2f}")
print(f"E00, light mass: {E00(N, m_light):.3f} eV")
print(f"Smooth-barrier S, light mass: {S_light:.2f}")
print(f"Smooth-barrier S, heavy mass: {S_heavy:.2f}")
print(f"Smooth transmission, light mass: {np.exp(-S_light):.2e}")
print(f"Sampled mean S at 1e20 cm^-3: {S_lines.mean():.2f}")
print(f"Spread of S at 1e20 cm^-3: {spread:.2f}")
print(f"Spread of S at 1e19 cm^-3: {spread_low:.2f}")
print(f"Relative spread at 1e20 cm^-3: {relative:.3f}")
print(f"Relative spread at 1e19 cm^-3: {relative_low:.3f}")
print(f"Mean transmission/smooth value: {T_ratio.mean():.2f}")
print(f"Standard error of that ratio: {T_error:.2f}")
print(f"10th, 90th percentile of ratio: {T10:.2f}, {T90:.2f}")
print(f"Thermal energy at 300 K: {kT:.4f} eV")
print(f"Fermi energy above band edge, 300 K: {zeta:.3f} eV")
print(f"Electron pressure/N, 300 K: {pressure / N:.3f} eV")
print(f"Bulk screening length, 300 K: {screening:.2f} nm")
print(f"Effective width with electrons, 300 K: {W_eff:.2f} nm")
print(f"Effective width with electrons, 400 K: {W_eff_hot:.2f} nm")
print(f"Forbidden distance at Fermi level: {forbidden:.2f} nm")
print(f"S with degenerate electrons, light mass: {S_degenerate:.2f}")
print(f"Image-force lowering: {lowering:.3f} eV")
print(f"Position of lowered maximum: {peak.x:.2f} nm")
print(f"W for bending 0.1 eV smaller: {width(N, phi - 0.1):.2f} nm")
print(f"W for bending 0.1 eV larger: {width(N, phi + 0.1):.2f} nm")
print("success")
```

Running it gives:

```
Barrier: 0.60 eV
Donor density: 1.0e+20 cm^-3
Relative permittivity (rough): 11.7
Light, heavy mass (rough): 0.19, 0.92 m_e
Coulomb constant C: 0.1231 eV nm
Depletion width W: 2.79 nm = 27.9 angstrom
Donor spacing d: 2.15 nm = 21.5 angstrom
Mean nearest-neighbour distance: 1.19 nm
W/d, donors per column: 1.29
Density where W = d: 4.67e+20 cm^-3
Surface field: 4.31 MV/cm
Mean barrier at W/2: 0.150 eV
Fluctuation at W/2, layer donors only, no screening: 0.140 eV
Fluctuation at W/2, screened edge: 0.115 eV
Doping comparison, screened edge, bulk Fermi level at band edge:
 N=1e+18 cm^-3: W=27.85 nm, d=10.00 nm
  W/d=2.79, fluctuation/mean=0.24
 N=1e+19 cm^-3: W=8.81 nm, d=4.64 nm
  W/d=1.90, fluctuation/mean=0.43
 N=1e+20 cm^-3: W=2.79 nm, d=2.15 nm
  W/d=1.29, fluctuation/mean=0.77
E00, light mass: 0.125 eV
Smooth-barrier S, light mass: 4.82
Smooth-barrier S, heavy mass: 10.60
Smooth transmission, light mass: 8.08e-03
Sampled mean S at 1e20 cm^-3: 4.85
Spread of S at 1e20 cm^-3: 1.05
Spread of S at 1e19 cm^-3: 2.17
Relative spread at 1e20 cm^-3: 0.217
Relative spread at 1e19 cm^-3: 0.140
Mean transmission/smooth value: 1.96
Standard error of that ratio: 0.07
10th, 90th percentile of ratio: 0.32, 4.70
Thermal energy at 300 K: 0.0259 eV
Fermi energy above band edge, 300 K: 0.065 eV
Electron pressure/N, 300 K: 0.041 eV
Bulk screening length, 300 K: 0.60 nm
Effective width with electrons, 300 K: 2.84 nm
Effective width with electrons, 400 K: 2.81 nm
Forbidden distance at Fermi level: 2.27 nm
S with degenerate electrons, light mass: 4.46
Image-force lowering: 0.224 eV
Position of lowered maximum: 0.28 nm
W for bending 0.1 eV smaller: 2.54 nm
W for bending 0.1 eV larger: 3.01 nm
success
```
